# Fumi's Theorem for the Energy of an Impurity: test program

```python
"""
Fumi's theorem for a fixed spherical well in a free electron gas (T = 0):
  dOmega = 2 sum_b (2l+1) e_b - (2/pi) sum_l (2l+1) int_0^mu delta_l(E) dE
dOmega : change of E - mu*N at fixed chemical potential mu
delta_l: phase shift on the branch that vanishes at high energy
e_b    : bound levels; the factor 2 is spin
Hartree atomic units. The well is V = -depth for r < a, zero outside.
The independent side diagonalizes radial Hamiltonians in large hard spheres.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, ive

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
a = 2.0
k_fermi = 1.0
mu = k_fermi**2 / 2
SHALLOW, DEEP = 0.2, 1.0
L_COUNT = 8
channels = np.arange(L_COUNT)
degeneracy = 2 * (2 * channels + 1)


def riccati(l, x):
    """x*j_l, its derivative, x*y_l, its derivative."""
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    return (x * j, j + x * spherical_jn(l, x, derivative=True),
            x * y, y + x * spherical_yn(l, x, derivative=True))


phase_grid = np.arange(0.02, 100.0, 0.02)
phase_table = []
for l in channels:
    jj, _, yy, _ = riccati(l, phase_grid)
    phase_table.append(np.unwrap(np.arctan2(jj, -yy)))


def free_phase(l, x):
    """Continuous phase of the free radial wave, zero at the origin."""
    return np.interp(x, phase_grid, phase_table[l])


def phase_shift(l, k, depth):
    """Match at r = a; the node count inside the well fixes the branch."""
    k_in = np.sqrt(k**2 + 2 * depth)
    u, du, _, _ = riccati(l, k_in * a)
    slope = k_in * du / k
    j, dj, y, dy = riccati(l, k * a)
    raw = np.arctan2(u * dj - slope * j, u * dy - slope * y)
    nodes = np.floor(free_phase(l, k_in * a) / np.pi)
    total = free_phase(l, k * a) + raw
    turns = np.round(((nodes + 0.5) * np.pi - total) / (2 * np.pi))
    return raw + 2 * np.pi * turns


gauss_x, gauss_w = np.polynomial.legendre.leggauss(200)
k_nodes = 0.5 * k_fermi * (gauss_x + 1)
k_weights = 0.5 * k_fermi * gauss_w


def phase_integrals(depth):
    """int_0^mu delta_l dE for each l, using dE = k dk."""
    return np.array([np.sum(k_weights * k_nodes * phase_shift(l, k_nodes, depth))
                     for l in channels])


# Bound s level of the deep well: kappa = -K cot(K a).
def bound_condition(energy):
    k_in = np.sqrt(2 * (energy + DEEP))
    return k_in * np.cos(k_in * a) + np.sqrt(-2 * energy) * np.sin(k_in * a)


lowest = (np.pi / (2 * a))**2 / 2 - DEEP
bound_energy = brentq(bound_condition, lowest, -1e-9)

integrals = {d: phase_integrals(d) for d in (SHALLOW, DEEP)}
phase_part = {d: -np.sum(degeneracy * integrals[d]) / np.pi for d in integrals}
fumi = {SHALLOW: phase_part[SHALLOW], DEEP: phase_part[DEEP] + 2 * bound_energy}
fermi_shift = {d: np.array([phase_shift(l, k_fermi, d) for l in channels])
               for d in integrals}
friedel = {d: np.sum(degeneracy * fermi_shift[d]) / np.pi for d in integrals}
energy_fixed_mu = {d: fumi[d] + mu * friedel[d] for d in integrals}

# Branch: threshold value pi times number of bound levels, zero at high energy.
for depth, bound_count in ((SHALLOW, 0), (DEEP, 1)):
    assert abs(phase_shift(0, 1e-3, depth) - bound_count * np.pi) < 0.02
    assert abs(phase_shift(0, 40.0, depth)) < 0.1

# Variable phase equation, integrated outward from the origin.
variable_phase_error = 0.0
for depth in (SHALLOW, DEEP):
    for l in range(3):
        k = 0.7

        def phase_slope(r, d):
            j, _, y, _ = riccati(l, k * r)
            return 2 * depth / k * (np.cos(d) * j - np.sin(d) * y)**2

        run = solve_ivp(phase_slope, (0.01, a), [0.0], rtol=1e-8, atol=1e-12)
        assert run.success
        gap = abs(run.y[0, -1] - phase_shift(l, k, depth))
        variable_phase_error = max(variable_phase_error, gap)
assert variable_phase_error < 1e-4

# Weak-well limit must be depth times the free electron number in the well.
density = k_fermi**3 / (3 * np.pi**2)
electrons_in_well = density * 4 * np.pi * a**3 / 3
weak = 1e-3
weak_ratio = (np.sum(degeneracy * phase_integrals(weak)) / np.pi
              / (weak * electrons_in_well))
assert abs(weak_ratio - 1) < 0.01
first_order = -SHALLOW * electrons_in_well
assert fumi[SHALLOW] < first_order

# Sphere levels by finite differences; the well edge lies midway between points.
step = a / 40.5
window = 0.05
energy_top = mu + window + 0.01


def sphere_levels(l, depth, size):
    r = step * np.arange(1, size)
    diagonal = 1 / step**2 + l * (l + 1) / (2 * r**2) - depth * (r < a)
    off = np.full(size - 2, -0.5 / step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True, select="v",
                            select_range=(-depth - 1.0, energy_top),
                            lapack_driver="stebz", tol=1e-10)


# Eight steps of 8 grid points span one wall oscillation, pi/k_fermi.
# Triangular weights remove the oscillation and its slow change with radius.
sizes = 1620 + 8 * np.arange(15)
radius_weights = np.convolve(np.ones(8), np.ones(8)) / 64
levels = {d: [[sphere_levels(l, d, n) for l in channels] for n in sizes]
          for d in (0.0, SHALLOW, DEEP)}


def omega(e, chemical_potential):
    return np.sum(np.minimum(e - chemical_potential, 0.0))


def omega_change(depth, i, chemical_potential):
    return np.array([omega(levels[depth][i][l], chemical_potential)
                     - omega(levels[0.0][i][l], chemical_potential)
                     for l in channels])


# Every positive level must have total phase n*pi with its own ordinal n.
# Grid dispersion shifts the phase by about k^3 h^2 R/24, so 0.02 is allowed.
level_error = 0.0
for depth in (SHALLOW, DEEP):
    for l in channels:
        e = levels[depth][0][l]
        ordinal = np.arange(1, len(e) + 1)[e > 0]
        k = np.sqrt(2 * e[e > 0])
        total = free_phase(l, k * step * sizes[0]) + phase_shift(l, k, depth)
        level_error = max(level_error, np.max(np.abs(total / np.pi - ordinal)))
assert level_error < 0.02

# Main test: level sums against the theorem.
sphere_omega, omega_range, channel_omega = {}, {}, {}
for depth in (SHALLOW, DEEP):
    per_radius = np.array([omega_change(depth, i, mu) for i in range(len(sizes))])
    totals = per_radius @ degeneracy
    channel_omega[depth] = radius_weights @ per_radius
    sphere_omega[depth] = radius_weights @ totals
    omega_range[depth] = (totals.min(), totals.max())
    assert abs(sphere_omega[depth] / fumi[depth] - 1) < 0.005
# Leaving out the bound level must fail clearly.
assert abs(phase_part[DEEP] - sphere_omega[DEEP]) > 0.1

# Electron number and energy at fixed mu, averaged over radius and a mu window.
mu_points = mu + window * (2 * (np.arange(400) + 0.5) / 400 - 1)


def number_and_energy(e):
    filled = np.searchsorted(e, mu_points)
    return np.array([filled, np.concatenate(([0.0], np.cumsum(e)))[filled]])


sphere_number, sphere_energy = {}, {}
for depth in (SHALLOW, DEEP):
    change = np.zeros(2)
    for i, weight in enumerate(radius_weights):
        for l in channels:
            difference = (number_and_energy(levels[depth][i][l])
                          - number_and_energy(levels[0.0][i][l]))
            change += weight * degeneracy[l] * difference.mean(axis=1)
    sphere_number[depth], sphere_energy[depth] = change
    allowed = 0.02 * max(1.0, friedel[depth])
    assert abs(sphere_number[depth] - friedel[depth]) < allowed
    assert abs(sphere_energy[depth] - energy_fixed_mu[depth]) < allowed

# Radius-independent bound on each channel, from the radial heat kernel.
def channel_bound(l, depth):
    t = (l + 1) / (mu + depth)
    kernel = quad(lambda r: r / t * ive(l + 0.5, r**2 / t), 0, a)[0]
    return depth * np.exp(t * (mu + depth)) * kernel


for depth in (SHALLOW, DEEP):
    for l in channels:
        assert abs(channel_omega[depth][l]) <= channel_bound(l, depth)
tail_bound = sum(2 * (2 * l + 1) * channel_bound(l, DEEP)
                 for l in range(L_COUNT, 40))
assert tail_bound < 1e-5

# Fixed electron number in one sphere; the tiny effect on high l is neglected.
radius = step * sizes[0]
high_levels = []
l = L_COUNT
while l * (l + 1) / (2 * radius**2) < energy_top:
    high_levels.append(sphere_levels(l, 0.0, sizes[0]))
    l += 1


def all_shells(depth):
    sets = levels[depth][0] + high_levels
    e = np.concatenate(sets)
    g = np.concatenate([np.full(len(s), 2 * (2 * l + 1))
                        for l, s in enumerate(sets)])
    order = np.argsort(e)
    return e[order], g[order]


def fill(e, g, number):
    before = np.cumsum(g) - g
    occupation = np.clip(number - before, 0, g)
    return np.sum(occupation * e), e[occupation > 0][-1]


free_e, free_g = all_shells(0.0)
electron_number = int(np.sum(free_g[free_e < mu]))
free_energy, _ = fill(free_e, free_g, electron_number)
fixed_number, same_sphere_omega = {}, {}
for depth in (SHALLOW, DEEP):
    e, g = all_shells(depth)
    assert np.sum(g) > electron_number
    total_energy, new_fermi = fill(e, g, electron_number)
    fixed_number[depth] = total_energy - free_energy
    lower = omega_change(depth, 0, mu) @ degeneracy
    upper = omega_change(depth, 0, new_fermi) @ degeneracy
    same_sphere_omega[depth] = lower
    assert lower - 1e-7 <= fixed_number[depth] <= upper + 1e-7
    # The remaining gap is a few electrons times the spacing of shells.
    assert abs(fixed_number[depth] - lower) < 0.05

print(f"well radius a = {a:.1f} bohr; k_F = {k_fermi:.1f} per bohr")
print(f"chemical potential mu = {mu:.3f} hartree")
print(f"free electrons inside well radius = {electrons_in_well:.4f}")
print(f"sphere radii = {radius:.2f} to {step * sizes[-1]:.2f} bohr")
print(f"grid step = {step:.4f} bohr; number of radii = {len(sizes)}")
print(f"largest level-condition error = {level_error:.4f} (units of pi)")
print(f"largest variable-phase error = {variable_phase_error:.1e} rad")
print(f"weak well: depth {weak:.3f} hartree, ratio to first order {weak_ratio:.5f}")
print(f"bound on all l >= {L_COUNT}, deep well = {tail_bound:.1e} hartree")
for name, depth in (("shallow", SHALLOW), ("deep", DEEP)):
    print(f"{name} well: depth = {depth:.1f} hartree")
    for l in range(5):
        part = -degeneracy[l] * integrals[depth][l] / np.pi
        print(f"  l={l}: delta(k_F)={fermi_shift[depth][l]:.5f} rad, "
              f"integral={integrals[depth][l]:.6f}, term={part:.6f} hartree")
    if depth == DEEP:
        print(f"  bound s level = {bound_energy:.6f} hartree")
        print(f"  phase-shift part alone = {phase_part[depth]:.5f} hartree")
    else:
        print(f"  first-order energy = {first_order:.5f} hartree")
    print(f"  theorem: dOmega = {fumi[depth]:.5f} hartree "
          f"= {fumi[depth] * HARTREE_EV:.3f} eV")
    print(f"  spheres, averaged: dOmega = {sphere_omega[depth]:.5f} hartree")
    print(f"  single spheres: {omega_range[depth][0]:.4f} to "
          f"{omega_range[depth][1]:.4f} hartree")
    print(f"  dN at fixed mu: phase shifts {friedel[depth]:.4f}, "
          f"spheres {sphere_number[depth]:.4f}")
    print(f"  dE at fixed mu: phase shifts {energy_fixed_mu[depth]:.4f}, "
          f"spheres {sphere_energy[depth]:.4f} hartree")
    print(f"  smallest sphere: dE at fixed N = {fixed_number[depth]:.5f}, "
          f"dOmega = {same_sphere_omega[depth]:.5f} hartree")
print(f"electrons in smallest sphere = {electron_number}")
print("every check passed")
```

It prints:

```
well radius a = 2.0 bohr; k_F = 1.0 per bohr
chemical potential mu = 0.500 hartree
free electrons inside well radius = 1.1318
sphere radii = 80.00 to 85.53 bohr
grid step = 0.0494 bohr; number of radii = 15
largest level-condition error = 0.0031 (units of pi)
largest variable-phase error = 4.7e-07 rad
weak well: depth 0.001 hartree, ratio to first order 1.00107
bound on all l >= 8, deep well = 4.1e-06 hartree
shallow well: depth = 0.2 hartree
  l=0: delta(k_F)=0.45000 rad, integral=0.276289, term=-0.175891 hartree
  l=1: delta(k_F)=0.19468 rad, integral=0.047225, term=-0.090193 hartree
  l=2: delta(k_F)=0.02321 rad, integral=0.003647, term=-0.011610 hartree
  l=3: delta(k_F)=0.00151 rad, integral=0.000179, term=-0.000799 hartree
  l=4: delta(k_F)=0.00006 rad, integral=0.000006, term=-0.000035 hartree
  first-order energy = -0.22635 hartree
  theorem: dOmega = -0.27853 hartree = -7.579 eV
  spheres, averaged: dOmega = -0.27846 hartree
  single spheres: -0.2819 to -0.2744 hartree
  dN at fixed mu: phase shifts 0.7393, spheres 0.7576
  dE at fixed mu: phase shifts 0.0911, spheres 0.1006 hartree
  smallest sphere: dE at fixed N = -0.27640, dOmega = -0.27864 hartree
deep well: depth = 1.0 hartree
  l=0: delta(k_F)=1.33219 rad, integral=0.918963, term=-0.585030 hartree
  l=1: delta(k_F)=1.59333 rad, integral=0.722481, term=-1.379836 hartree
  l=2: delta(k_F)=0.22793 rad, integral=0.033461, term=-0.106511 hartree
  l=3: delta(k_F)=0.00983 rad, integral=0.001149, term=-0.005118 hartree
  l=4: delta(k_F)=0.00036 rad, integral=0.000035, term=-0.000198 hartree
  bound s level = -0.377201 hartree
  phase-shift part alone = -2.07670 hartree
  theorem: dOmega = -2.83110 hartree = -77.038 eV
  spheres, averaged: dOmega = -2.83304 hartree
  single spheres: -2.8515 to -2.8126 hartree
  dN at fixed mu: phase shifts 4.6626, spheres 4.6721
  dE at fixed mu: phase shifts -0.4998, spheres -0.4961 hartree
  smallest sphere: dE at fixed N = -2.84928, dOmega = -2.85153 hartree
electrons in smallest sphere = 69208
every check passed
```
